\section*{Power-law ligand exchange from gamma-distributed first-order site rates}

\section{A surface that does not finish reacting}

Consider a nanocrystal surface whose original ligands are replaced with a mean rate constant of $0.0020\ \mathrm{s^{-1}}$. If every site had this rate constant, the fraction left after one day would be $\exp(-0.0020\times 86400)=\exp(-172.8)\approx 9\times10^{-76}$. If instead the rate constants follow a gamma distribution of shape $0.8$ with the same mean, the fraction left is $0.0135$, or $2.7$ original ligands on a nanocrystal that began with $201$. Each site still reacts exponentially. The difference comes from the few sites that react very slowly.

\section{Assumptions and theorem}

\begin{enumerate}
\item A site with rate constant $k$ keeps its original ligand to time $t$ with probability $e^{-kt}$. The exchange is irreversible, and the incoming ligand is in such excess that its constant concentration is absorbed in $k$.
\item Each site keeps its $k$ for all time, and sites react independently.
\item Over the sites, $k$ has the gamma density
\begin{equation}
p(k)=\frac{k^{\alpha-1}e^{-k/\theta}}{\Gamma(\alpha)\,\theta^{\alpha}},\qquad k>0,
\label{eq:gamma}
\end{equation}
with dimensionless shape $\alpha>0$ and scale $\theta>0$ in $\mathrm{s^{-1}}$. Its mean is $\bar k=\alpha\theta$ and its variance is $\alpha\theta^2$.
\end{enumerate}

\paragraph{Theorem.} The unreacted fraction $U(t)$ of a large set of sites is
\begin{equation}
U(t)=(1+\theta t)^{-\alpha}.
\label{eq:U}
\end{equation}
For $t>0$ it approaches a power law with the error bound
\begin{equation}
0<1-\frac{U(t)}{(\theta t)^{-\alpha}}<\frac{\alpha}{\theta t}.
\label{eq:bound}
\end{equation}
The sites unreacted at time $t$ have gamma-distributed rate constants with the same shape $\alpha$ and the smaller scale $\theta/(1+\theta t)$.

\paragraph{Proof.} The unreacted fraction is the site average of $e^{-kt}$:
\begin{equation}
U(t)=\int_0^\infty p(k)e^{-kt}\,dk
=\frac{1}{\Gamma(\alpha)\theta^\alpha}\int_0^\infty k^{\alpha-1}e^{-k(t+1/\theta)}\,dk .
\end{equation}
Put $z=k(t+1/\theta)$. Then $k^{\alpha-1}dk=(t+1/\theta)^{-\alpha}z^{\alpha-1}dz$, and the remaining integral is $\Gamma(\alpha)$. Hence
\begin{equation}
U(t)=\theta^{-\alpha}\left(t+\frac1\theta\right)^{-\alpha}=(1+\theta t)^{-\alpha}.
\end{equation}

For the bound, set $x=1/(\theta t)$. Since $1+\theta t=\theta t(1+x)$, the ratio in \eqref{eq:bound} is $f(x)=(1+x)^{-\alpha}$. This function is below $1$ for $x>0$. It is strictly convex, so it lies above its tangent at $x=0$, which is $1-\alpha x$. Thus $1-\alpha x<f(x)<1$, which is \eqref{eq:bound}.

Finally, the density of $k$ among survivors is the original density weighted by the survival probability and normalized:
\begin{equation}
p(k|t)=\frac{p(k)e^{-kt}}{U(t)}
=\frac{k^{\alpha-1}e^{-k(1+\theta t)/\theta}}{\Gamma(\alpha)\,[\theta/(1+\theta t)]^\alpha}.
\label{eq:survivors}
\end{equation}
This is \eqref{eq:gamma} with $\theta$ replaced by $\theta/(1+\theta t)$. $\square$

\paragraph{Remark: two limits.} At short times $U\approx1-\alpha\theta t=1-\bar kt$, so the initial rate shows the mean rate constant alone. If $\alpha\to\infty$ at fixed $\bar k$ and $t$, the relative variance $1/\alpha$ vanishes and $U=(1+\bar kt/\alpha)^{-\alpha}\to e^{-\bar kt}$. For finite $\alpha$ the power law takes over when $\theta t\gg\max(1,\alpha)$.

\section{What the kinetics look like}

\paragraph{Corollary 1: slowing and apparent order.} The mean rate constant of the survivors is the shape times the scale in \eqref{eq:survivors}, so
\begin{equation}
-\frac{d\ln U}{dt}=\frac{\alpha\theta}{1+\theta t},\qquad
-\frac{d\ln U}{d\ln t}=\frac{\alpha\theta t}{1+\theta t}.
\label{eq:local}
\end{equation}
The second expression, the local exponent, rises from $0$ to $\alpha$. Inserting $1+\theta t=U^{-1/\alpha}$ into the derivative of \eqref{eq:U} gives
\begin{equation}
\frac{dU}{dt}=-\alpha\theta(1+\theta t)^{-\alpha-1}=-\alpha\theta\,U^{1+1/\alpha}.
\end{equation}
The curve therefore looks like a reaction of order $1+1/\alpha$, which is $2.25$ for $\alpha=0.8$. Dilution tells it apart from a rate law in the solution concentration of sites. For a true reaction of order $n$ in the site concentration $c$, $dc/dt=-\kappa c^n$ with $c=c_0U$ gives $dU/dt=-\kappa c_0^{n-1}U^n$, which depends on $c_0$. Here $U(t)$ does not depend on $c_0$ when the incoming concentration is held fixed. Dilution does not exclude every rival. Identical sites whose rate constant falls with the coverage of their own particle as $\alpha\theta\,U^{1/\alpha}$ obey the same equation as long as many ligands remain on each particle (for $201$ sites they leave about $0.0126$ instead of $0.0135$ at one day, and the gap grows later) and are equally independent of $c_0$, so the curve $U(t)$ alone does not prove a distribution of rate constants.

\paragraph{Corollary 2: lifetimes.} Solving $U=f$ gives
\begin{equation}
t_f=\frac{f^{-1/\alpha}-1}{\theta}.
\label{eq:tf}
\end{equation}
A site's lifetime is the time integral of an indicator that is $1$ while the ligand remains, so the mean lifetime is the integral of $U$. For $\alpha\ne1$,
\begin{equation}
\int_0^{t}U(t')\,dt'=\frac{(1+\theta t)^{1-\alpha}-1}{\theta(1-\alpha)},
\label{eq:area}
\end{equation}
and for $\alpha=1$ the integral is $\ln(1+\theta t)/\theta$. As $t\to\infty$ it tends to $1/[\theta(\alpha-1)]$ if $\alpha>1$ and diverges if $\alpha\le1$. In the divergent case a measured mean lifetime depends on the duration of the experiment, while the median stays finite.

\section{Why the tail is a power}

\paragraph{Lemma 1.} Let any normalized density satisfy $p(k)/k^{\alpha-1}\to C$ as $k\to0$, with $0<C<\infty$ and $\alpha>0$. Then $t^\alpha U(t)\to C\,\Gamma(\alpha)$ as $t\to\infty$.

\paragraph{Proof.} Given $\epsilon>0$, choose $\delta>0$ such that $|p(k)-Ck^{\alpha-1}|\le\epsilon k^{\alpha-1}$ for $0<k<\delta$. Sites with $k\ge\delta$ contribute at most $e^{-\delta t}$, which vanishes even after multiplication by $t^\alpha$. For the others, $z=kt$ gives
\begin{equation}
t^\alpha\int_0^\delta k^{\alpha-1}e^{-kt}\,dk=\int_0^{\delta t}z^{\alpha-1}e^{-z}\,dz\longrightarrow\Gamma(\alpha).
\end{equation}
So $t^\alpha U$ finally lies within any margin larger than $\epsilon\Gamma(\alpha)$ of $C\Gamma(\alpha)$. Since $\epsilon$ is arbitrary, the limit follows. $\square$

For the gamma density, $C=1/[\Gamma(\alpha)\theta^\alpha]$, and the lemma returns $U\to(\theta t)^{-\alpha}$. The exponent is thus fixed by the slow end of the distribution.

\paragraph{Remark: breadth is not enough.} A lognormal density vanishes faster than every power as $k\to0$. For any $m>0$ it is below a multiple of $k^{m-1}$ near zero, and the same splitting shows that $U$ falls at least as fast as $t^{-m}$. No fixed exponent can survive. For a lognormal with the mean and variance of the gamma distribution at $\alpha=0.8$, the computed local exponent is $5.7$ at $\theta t=10^3$ and $13.1$ at $\theta t=10^6$. The gamma value stays below $0.8$.

\paragraph{Remark: barriers and temperature.} Write $k=Ae^{-E/k_BT}$ with one prefactor $A$ for all sites. Since $|dk/dE|=k/k_BT$, the barrier density is
\begin{equation}
g(E)=p(k)\frac{k}{k_BT}
=\frac{(k/\theta)^\alpha e^{-k/\theta}}{\Gamma(\alpha)k_BT}
\propto e^{-\alpha E/k_BT}\quad(k\ll\theta).
\end{equation}
With a common prefactor, an exponential tail of high barriers, of energy width $k_BT/\alpha$, thus gives a power law in time with exponent $\alpha$. The fast end of the gamma density formally includes $k>A$, or negative barriers, but its weight is negligible when both $\theta$ and $\bar k=\alpha\theta$ are far below $A$.

Now keep the barriers and $A$ fixed and change the temperature to $T'$. Each rate constant becomes $k'=A(k/A)^{T/T'}$, so $k\propto k'^{\,T'/T}$ and $dk/dk'=(T'/T)k/k'$. At small $k$,
\begin{equation}
p'(k')=p(k)\frac{dk}{dk'}\propto\frac{k^\alpha}{k'}\propto k'^{\,\alpha T'/T-1}.
\end{equation}
By Lemma 1 the new tail exponent is $\alpha T'/T$. The new distribution is not a gamma distribution when $T'\neq T$, so \eqref{eq:U} does not carry over at all times.

\section{Worked example}

Take $\alpha=0.8$ and $\bar k=0.0020\ \mathrm{s^{-1}}$ at $298.15$ K. Then $\theta=0.0020/0.8=0.0025\ \mathrm{s^{-1}}$ and $1/\theta=400$ s. After one day $\theta t=0.0025\times86400=216$, and
\begin{equation}
U=217^{-0.8}=0.0135,\qquad (\theta t)^{-\alpha}=216^{-0.8}=0.0136 .
\end{equation}
The approach to the tail takes time:

\begin{center}
\begin{tabular}{rrrr}
$t$ (s) & $U$ & $(\theta t)^{-\alpha}$ & local exponent\\
60 & 0.894 & 4.56 & 0.10\\
600 & 0.480 & 0.723 & 0.48\\
3600 & 0.158 & 0.172 & 0.72\\
21600 & 0.0405 & 0.0411 & 0.79\\
86400 & 0.0135 & 0.0136 & 0.80
\end{tabular}
\end{center}

At one minute the power law exceeds $1$ and has no meaning as a fraction. The true $U$ lies less than $5\%$ below the power law, relative to the power law, after about $6040$ s, when nearly nine tenths of the ligands have gone. An experiment that stops at $90\%$ conversion therefore reaches only the onset of the tail: the local exponent \eqref{eq:local} has just risen to $0.755$ there.

From \eqref{eq:tf}, the half-life is $(2^{1.25}-1)\times400\ \mathrm{s}\approx551$ s, against $347$ s for a single exponential with the same $\bar k$. The time to $10\%$ is $6713$ s against $1151$ s, and the time to $1\%$ is about $1.26\times10^5$ s, or $35$ hours, against $2303$ s. The last factor of ten in $U$ costs a factor of $19$ in time. The pure power law would give $10^{1/0.8}\approx18$.

The survivors at one day have mean rate constant $0.0020/217=9.2\times10^{-6}\ \mathrm{s^{-1}}$. By \eqref{eq:survivors}, $90\%$ of them have $k<2.24\times10^{-5}\ \mathrm{s^{-1}}$. Such sites were $2.46\%$ of the original population, and about half of them, $0.9\times0.0135/0.0246\approx0.49$, are still unreacted. On the barrier scale the scale parameter of the survivors has moved by $k_BT\ln217=0.138$ eV. The tail width is $25.69/0.8\approx32$ meV.

A sphere of diameter $4.0$ nm with $4.0$ ligands per $\mathrm{nm^2}$ carries $\pi\times4.0^2\times4.0\approx201$ ligands, of which $201\times0.0135\approx2.7$ remain at one day. If the rate constants on one particle are drawn independently, the chance that none remains is $(1-0.0135)^{201}\approx6.5\%$. A random simulation of $10\,000$ such nanocrystals gave $U=0.01340$ and $6.9\%$ fully exchanged. The standard sampling errors are about $0.00008$ and $0.25$ percentage points, so both results agree with the formulas within two standard errors.

\section{Where the assumptions end the power law}

The following changes are relative to $U=0.0135$ at one day.

\paragraph{A highest barrier.} Remove all sites with $k<k_{\min}$ and renormalize. The substitution used for the theorem now starts at $z=k_{\min}(t+1/\theta)$, so
\begin{equation}
U_{\rm cut}(t)=(1+\theta t)^{-\alpha}\,
\frac{\Gamma\!\left(\alpha,k_{\min}(t+1/\theta)\right)}{\Gamma(\alpha,k_{\min}/\theta)},
\end{equation}
where $\Gamma(\alpha,y)=\int_y^\infty z^{\alpha-1}e^{-z}dz$. For large $y$ this function behaves as $y^{\alpha-1}e^{-y}$. Hence $U_{\rm cut}\propto e^{-k_{\min}t}/(1+\theta t)$ when $k_{\min}t\gg1$: the power law ends and the logarithmic decay rate tends to $k_{\min}$.

A ceiling $0.20$ eV above the barrier belonging to $k=\theta$ gives $k_{\min}=\theta e^{-0.20/0.02569}=1.04\times10^{-6}\ \mathrm{s^{-1}}$, or $1/k_{\min}=11.1$ days. At one day $U$ falls by $14.9\%$, although the removed sites are only $(k_{\min}/\theta)^\alpha/\Gamma(1+\alpha)\approx0.2\%$ of the population. Almost all of them would still have been unreacted.

\paragraph{Changing sites.} Let every site draw a new $k$ from \eqref{eq:gamma} at rate $h$. Either no renewal has occurred by time $t$, or the first came at $s$ while the ligand was still present. The unreacted fraction $N(t)$ then obeys
\begin{equation}
N(t)=e^{-ht}U(t)+h\int_0^t e^{-hs}U(s)N(t-s)\,ds .
\end{equation}
Repeated insertion gives $N=e^{-ht}(U+hU{*}U+h^2U{*}U{*}U+\dots)$, where $*$ is the convolution in time. By symmetry about $t/2$,
\begin{equation}
(U{*}U)(t)\le2U(t/2)\int_0^{t/2}U\,ds\le2^{1+\alpha}U(t)\int_0^{t/2}U\,ds,
\end{equation}
because $(1+\theta t)/(1+\theta t/2)\le2$. Each further convolution brings at most the same factor, so with $\varepsilon=2^{1+\alpha}h\int_0^{t/2}U\,ds<1$,
\begin{equation}
e^{-ht}U(t)\le N(t)\le\frac{e^{-ht}U(t)}{1-\varepsilon}.
\label{eq:renew}
\end{equation}
For $h=1/(10\ \text{days})$ and $t=1$ day, \eqref{eq:area} gives $\varepsilon\approx0.0125$. The change must lie between $-9.5\%$ and $-8.4\%$, and the computed value is $-8.8\%$. The power law thus needs $ht\ll1$.

\paragraph{Depletion and reverse exchange.} Let $\sigma=1.0/20.0=0.05$ be the ratio of surface ligand ($1.0$ mM) to incoming ligand ($20.0$ mM). The incoming concentration, relative to its start, is $\ell=1-\sigma(1-U)$. If the exchange is first order in the incoming ligand, every site obeys $du/dt=-k\ell u$, so all share the clock $\tau=\int_0^t\ell\,dt'$, and $U=(1+\theta\tau)^{-\alpha}$. Late in the reaction $\ell\approx0.95$, which raises the tail by about $0.95^{-0.8}-1=4.2\%$. The full calculation gives $+4.0\%$, slightly less because the clock starts at full speed. With $\sigma<1$ the long-time exponent is unchanged, although it is reached later as $\sigma$ approaches $1$.

With an exchange equilibrium constant $K$, equal at all sites, and released ligand $r=\sigma(1-U)$ in the same relative unit,
\begin{equation}
\frac{du}{dt}=-k\left[\ell u-\frac{r}{K}(1-u)\right],\qquad
u_\infty=\frac{r}{K\ell+r}.
\end{equation}
The bracket vanishes at the same $u_\infty$ for every $k$, so the tail ends on a plateau. For $K=100$ it is $0.05/(95+0.05)\approx5.3\times10^{-4}$. At one day depletion and reverse exchange together give $+7.7\%$. These values rest on the equal $K$. If slow sites are slow because they bind the original ligand more strongly, $K$ falls with $k$; for $K\propto k$ with $K=100$ at $\bar k$ the plateau rises to about $7\times10^{-3}$ and the change at one day to about $+24\%$.

\paragraph{Supply by diffusion.} Steady diffusion to an absorbing sphere of radius $R$ has the profile $c(1-R/r)$ at distance $r$ from its centre, and thus the inflow $4\pi R^2D(c/R)=4\pi DRc$. With $D=5.0\times10^{-10}\ \mathrm{m^2/s}$, $R=2.0$ nm and $20.0$ mM this is $1.5\times10^8$ ligands per second. The initial consumption is $201\times0.0020\approx0.40$ per second, so diffusion through the solution does not limit the exchange.

\section{Relation to a real surface}

The example pictures a colloidal nanocrystal whose ligands are replaced by others that bind more strongly. A size of a few nanometres, a few ligands per $\mathrm{nm^2}$ and millimolar concentrations are roughly typical. The shape, mean rate constant, $K$, barrier ceiling and renewal time are round assumptions, not measurements, and the gamma law itself is a model. A continuous tail also requires that the rate constants vary from particle to particle. If every particle carried the same $201$ rate constants, placed at the midpoints of equal-probability bins of \eqref{eq:gamma}, the slowest site would have $1/k\approx9$ days: $U$ at one day would stay at $0.0135$, but only about $0.9\%$ of the particles would be fully exchanged, and $U$ would lie about five times below \eqref{eq:U} after thirty days. Real sites differ between facets and edges, and neighbouring ligands can influence one another, which breaks independence; that effect is not sized here. Permanently fixed sites are also doubtful, since ligands can move and surfaces can rearrange. If renewal took one day instead of ten, with all else held fixed, \eqref{eq:renew} with $\varepsilon\approx0.125$ would leave between $37\%$ and $42\%$ of the predicted $U$ at one day.

Warming offers a conditional test. With the same barriers and prefactor, the tail exponent at $348.15$ K should be $0.8\times348.15/298.15=0.934$. A different value would show that at least one assumption behind the prediction fails, provided that the measurement reaches the tail. The test is not sharp. At $298.15$ K the $0.20$ eV ceiling adds about $y^{\alpha}e^{-y}/\Gamma(\alpha,y)\approx0.135$, with $y=k_{\min}(t+1/\theta)\approx0.090$, to the local exponent at one day and raises it from $0.80$ to $0.93$; renewal in ten days adds about $ht=0.1$. Both shifts are comparable to the predicted effect of warming, so a single measured slope cannot decide the matter. The two temperatures must be compared at equal $U$, not at equal time: for $A$ between $10^{13}$ and $10^{6}\ \mathrm{s^{-1}}$ the warm sample reaches $U=0.0135$ within about $4$ to $40$ minutes, where the ceiling raises its local exponent from $0.93$ to $1.06$, and by one day the ceiling has ended the power law. The numerical output lists the values used here.

\section*{Computed results}
\begin{verbatim}
shape alpha = 0.8
mean rate constant = 0.0020 1/s
scale theta = 0.0025 1/s; 1/theta = 400 s
apparent reaction order 1+1/alpha = 2.25
time (s) | theta*t | U | power law | exp(-mean k t) | local exponent
60 | 0.15 | 0.8942 | 4.5617 | 8.87e-01 | 0.104
600 | 1.50 | 0.4804 | 0.7230 | 3.01e-01 | 0.480
3600 | 9.00 | 0.1585 | 0.1724 | 7.47e-04 | 0.720
21600 | 54.00 | 0.0405 | 0.0411 | 1.73e-19 | 0.785
86400 | 216.00 | 0.0135 | 0.0136 | 8.99e-76 | 0.796
time to U = 0.5: 551 s; single exponential: 347 s
time to U = 0.1: 6713 s; single exponential: 1151 s
time to U = 0.01: 126091 s; single exponential: 2303 s
U is within 5% of the power law after 6041 s
mean k of survivors at one day = 9.22e-06 1/s
90% of survivors at one day have k below 2.24e-05 1/s
share of all sites with such k = 2.46 %
simulated U at one day = 0.01340; formula = 0.01352
nanocrystal diameter = 4.0 nm; density = 4.0 per nm^2
ligands per nanocrystal = 201
original ligands left at one day = 2.72 per nanocrystal
fully exchanged nanocrystals at one day = 6.5 %
  same from simulation = 6.9 %
local exponent of lognormal at theta*t=1e3: 5.69
local exponent of lognormal at theta*t=1e6: 13.13
temperature = 298.15 K; kT = 25.69 meV
barrier tail width kT/alpha = 32.1 meV
barrier rise of survivors, kT ln(1+theta t), at one day = 0.138 eV
tail exponent at 348.15 K, same barriers = 0.934
Neglected effects, as change of U at one day:
surface ligand = 1.0 mM; incoming ligand = 20.0 mM
depletion of incoming ligand: +4.0 %
depletion and reverse exchange, K = 100: +7.7 %
final plateau from reverse exchange: U = 5.26e-04
barrier ceiling 0.20 eV above that of theta: -14.9 %
  k_min = 1.04e-06 1/s; 1/k_min = 11.1 days
site renewal in 10 days: -8.8 %
diffusion coefficient = 5.0e-10 m^2/s
diffusive supply = 1.5e+08 ligands/s per nanocrystal
initial consumption = 0.40 ligands/s per nanocrystal
\end{verbatim}
